# Spin-Singlet Defects Hidden from EPR and Revealed by Photoionization: test program

```python
"""
Result under test: a defect with two paired electrons has no EPR signal, while
light can leave one unpaired electron with steady fraction
  f1 = 1 / (1 + c1*n/(s2*flux) + s1*flux/(c0*n)).
N = 2, 1, 0 electrons in the defect orbital: densities v2, v1, v0.
s2, s1: optical cross-sections for N=2->1 and N=1->0 (cm2).
c1, c0: capture coefficients for N=1->2 and N=0->1 (cm3/s).
n: free-electron density (cm-3); flux: photons/(cm2 s).
Energies are in eV from the conduction-band edge. Material inputs are
illustrative, with energies loosely modelled on the carbon vacancy in n-type
4H-SiC. The formula for f1 leaves out thermal emission; steady() includes it.
c1 is an assumed value, held fixed at all temperatures. In a real crystal the
negative N=1 defect repels electrons: if c1 is 1e-10 cm3/s at 300 K, Coulomb
repulsion alone cuts it to about 3e-14 at 30 K. The decay after switch-off then
takes days instead of minutes, if no other process refills the defects, and f1
stays large at 40 K, collapsing only nearer 60 K. The decay times and the
temperature and flux tables printed here hold only for the fixed c1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, null_space
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
muB = const.physical_constants["Bohr magneton in eV/T"][0]
planck = const.h / const.e

# Inputs
T_cold = 30.0
eps1, eps2 = -0.45, -0.65
U = eps2 - eps1
donor_depth = 0.06
ND, NV = 1e16, 2e15
Nc300 = 1.7e19
s2, s1, sD = 1e-17, 1e-17, 1e-18
c1, c0, cD = 1e-10, 1e-8, 1e-6
flux_main = 1e16
photon = 1.2
relaxation, phonon = 0.20, 0.04
frequency, g = 9.5e9, 2.0
volume = 0.4 * 0.4 * 0.01
B = planck * frequency / (g * muB)

# Spin operators for one orbital, built from fermion operators
lower = np.array([[0., 1.], [0., 0.]])
one, parity = np.eye(2), np.diag([1., -1.])
up, down = np.kron(lower, one), np.kron(parity, lower)
n_up, n_down = up.T @ up, down.T @ down
number = n_up + n_down
flip = up.T @ down
Sx = (flip + flip.T) / 2
Sy = (flip - flip.T) / 2j
Sz = (n_up - n_down) / 2


def epr_strength(electrons):
    """Thermal population difference times squared Sx matrix element."""
    keep = np.where(np.isclose(np.diag(number), electrons))[0]
    block = np.ix_(keep, keep)
    energy, states = np.linalg.eigh(g * muB * B * Sz[block])
    p = np.exp(-(energy - energy[0]) / (kB * T_cold))
    p /= p.sum()
    element = states.T @ Sx[block] @ states
    return sum((p[i] - p[j]) * element[i, j]**2
               for i in range(len(p)) for j in range(i + 1, len(p)))


paired = np.where(np.isclose(np.diag(number), 2))[0][0]
for component in (Sx, Sy, Sz):
    assert np.linalg.norm(component[:, paired]) < 1e-14
strength = [epr_strength(k) for k in (0, 1, 2)]
polarization = np.tanh(g * muB * B / (2 * kB * T_cold))
assert strength[0] == 0 and strength[2] == 0
assert np.isclose(strength[1], polarization / 4, rtol=1e-10)

# Two separate spins: singlet-triplet gap and unequal g factors
gap, dg = 0.10, 0.01
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
first = [np.kron(p / 2, one) for p in pauli]
second = [np.kron(one, p / 2) for p in pauli]
exchange = gap * sum(a @ b for a, b in zip(first, second))
H2 = exchange + muB * B * (g * first[2] + (g + dg) * second[2])
levels2, states2 = np.linalg.eigh(H2)
triplet0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
triplet_plus = np.array([1, 0, 0, 0])
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
total_x = first[0] + second[0]
mixing = abs(triplet0 @ states2[:, 0])
assert np.isclose(mixing, muB * B * dg / (2 * gap), rtol=1e-5)
assert levels2[1] - levels2[0] > 1000 * planck * frequency
assert np.linalg.norm(total_x @ singlet) < 1e-14
assert np.isclose(abs(triplet0 @ total_x @ triplet_plus)**2, 0.5)
triplet_population = 3 * np.exp(-gap / (kB * T_cold))


# Equilibrium charge states
def one_electron_fraction(mu, T):
    x = np.exp((mu - eps1) / (kB * T))
    return 1 / (1 + 0.5 * (1 / x + x * np.exp(-U / (kB * T))))


def fraction_from_trace(mu, T):
    H = eps1 * number + U * n_up @ n_down
    rho = expm(-(H - mu * number) / (kB * T))
    projector = np.diag(np.isclose(np.diag(number), 1).astype(float))
    return np.trace(projector @ rho) / np.trace(rho)


for mu in (-0.7, -0.55, -0.4):
    assert np.isclose(one_electron_fraction(mu, 300),
                      fraction_from_trace(mu, 300), rtol=1e-9)
best = minimize_scalar(lambda mu: -fraction_from_trace(mu, 300),
                       bounds=(-0.8, -0.3), method="bounded")
max300 = 1 / (1 + np.exp(-U / (2 * kB * 300)))
max30 = 1 / (1 + np.exp(-U / (2 * kB * T_cold)))
assert np.isclose(-best.fun, max300, rtol=1e-5)

# Optical ionization with a displaced lattice oscillator
huang_rhys = relaxation / phonon
vertical = -eps2 + relaxation
size = 70
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
H_lattice = (vertical * np.eye(size) + phonon * ladder.T @ ladder
             - phonon * np.sqrt(huang_rhys) * (ladder + ladder.T))
final_energy, final_states = np.linalg.eigh(H_lattice)
weights = final_states[0]**2
assert np.isclose(final_energy[0], -eps2, atol=1e-9)
assert np.isclose(weights[0], np.exp(-huang_rhys), rtol=1e-8)
accessible = weights[final_energy <= photon].sum()
assert accessible > 0.99


# Steady state with donors and charge neutrality
def rates(T, flux):
    Nc = Nc300 * (T / 300)**1.5
    g2 = s2 * flux + 2 * c1 * Nc * np.exp(eps2 / (kB * T))
    g1 = s1 * flux + 0.5 * c0 * Nc * np.exp(eps1 / (kB * T))
    gD = sD * flux + cD * Nc / 2 * np.exp(-donor_depth / (kB * T))
    return Nc, g2, g1, gD


def steady(T, flux):
    _, g2, g1, gD = rates(T, flux)

    def parts(n):
        r2, r0 = c1 * n / g2, g1 / (c0 * n)
        f1 = 1 / (1 + r2 + r0)
        donor0 = ND * cD * n / (cD * n + gD)
        return f1 * r2, f1, f1 * r0, donor0

    def imbalance(log_n):
        n = np.exp(log_n)
        f2, f1, _, donor0 = parts(n)
        return (n + donor0 + NV * (f1 + 2 * f2) - ND) / ND

    n = np.exp(brentq(imbalance, np.log(1e-5), np.log(ND), xtol=1e-12))
    return (n,) + parts(n)


dark = steady(T_cold, 0)
light = steady(T_cold, flux_main)
warm_dark = steady(300, 0)
mu_warm = kB * 300 * np.log(warm_dark[0] / Nc300)
assert np.isclose(warm_dark[2], fraction_from_trace(mu_warm, 300), rtol=1e-6)
mu_dark = kB * T_cold * np.log(dark[0] / rates(T_cold, 0)[0])


# Null vector of the rate matrix at fixed n
def null_fractions(n, flux):
    a, b = s2 * flux, s1 * flux
    K = np.array([[-a, c1 * n, 0], [a, -c1 * n - b, c0 * n],
                  [0, b, -c0 * n]])
    v = null_space(K, rcond=1e-10)[:, 0]
    return v / v.sum()


n_light = light[0]
for flux in (1e15, 1e16, 1e17):
    formula = 1 / (1 + c1*n_light/(s2*flux) + s1*flux/(c0*n_light))
    assert np.isclose(null_fractions(n_light, flux)[1], formula, rtol=1e-7)
search = minimize_scalar(lambda q: -null_fractions(n_light, 10**q)[1],
                         bounds=(14, 18), method="bounded",
                         options={"xatol": 1e-8})
best_flux = n_light * np.sqrt(c0 * c1 / (s1 * s2))
best_f1 = 1 / (1 + 2 * np.sqrt(s1 * c1 / (s2 * c0)))
assert np.isclose(-search.fun, best_f1, rtol=1e-7)
assert np.isclose(10**search.x, best_flux, rtol=1e-3)

# Complete time-dependent rate equations, with scaled densities
n_unit, density_unit = 1e7, 1e15


def derivative(_, y, flux):
    n = y[0] * n_unit
    donor0, v1, v2 = y[1:] * density_unit
    v0 = NV - v1 - v2
    _, g2, g1, gD = rates(T_cold, flux)
    to_donor = cD * n * (ND - donor0) - gD * donor0
    to_two = c1 * n * v1 - g2 * v2
    to_one = c0 * n * v0 - g1 * v1
    return np.array([(-to_donor - to_two - to_one) / n_unit,
                     to_donor / density_unit,
                     (to_one - to_two) / density_unit,
                     to_two / density_unit])


start = np.array([dark[0] / n_unit, dark[4] / density_unit,
                  NV * dark[2] / density_unit, NV * dark[1] / density_unit])
options = dict(method="BDF", rtol=1e-7, atol=1e-10)
on = solve_ivp(derivative, (0, 800), start, args=(flux_main,), **options)
assert on.success
end = on.y[:, -1]
v1_on, v2_on = end[2:] * density_unit
v0_on = NV - v1_on - v2_on
assert np.isclose(v1_on / NV, light[2], rtol=1e-4)
assert np.isclose(end[0] * n_unit, light[0], rtol=1e-3)
donor_gain = (end[1] - start[1]) * density_unit
assert np.isclose(donor_gain, v1_on + 2 * v0_on, rtol=1e-4)

times = np.linspace(0, 1200, 12001)
off = solve_ivp(derivative, (0, 1200), end, args=(0.,),
                t_eval=times, **options)
assert off.success
f1_off = off.y[2] * density_unit / NV
peak = int(np.argmax(f1_off))
assert peak > 0 and f1_off[peak] > f1_off[0] + 0.01
later = np.where(f1_off[peak:] < f1_off[peak] / 2)[0]
assert len(later) > 0
half = peak + int(later[0])


def fixed_n_decay(t):
    a, b = c0 * n_light, c1 * n_light
    fed = light[3] * a / (a - b)
    return (light[2] + fed) * np.exp(-b * t) - fed * np.exp(-a * t)


a, b = c0 * n_light, c1 * n_light
chain = np.array([[0, b, 0], [0, -b, a], [0, 0, -a]])
for t in (1., 10., 100.):
    exact = (expm(chain * t) @ np.array(light[1:4]))[1]
    assert np.isclose(fixed_n_decay(t), exact, rtol=1e-9)
assert abs(fixed_n_decay(times[peak]) - f1_off[peak]) < 0.02

# Flux and temperature dependence
fluxes = [1e14, 1e15, 1e16, 1e17, 1e18]
flux_results = [steady(T_cold, q) for q in fluxes]
assert flux_results[2][2] > flux_results[0][2]
assert flux_results[2][2] > flux_results[4][2]
temperatures = [30., 40., 60., 300.]
temperature_results = [steady(T, flux_main) for T in temperatures]
assert temperature_results[2][2] < 0.01 * temperature_results[0][2]


# Estimated share of defects refilled by tunnelling from a close donor
def close_donor_share(mass, attempt=1e12):
    radius = const.hbar / np.sqrt(2 * mass * const.m_e
                                  * donor_depth * const.e) * 100
    reach = radius / 2 * np.log(attempt / (s2 * flux_main))
    share = 1 - np.exp(-4 * np.pi / 3 * light[4] * reach**3)
    return radius * 1e7, reach * 1e7, share


print(f"Levels (0/-), (-/2-): {eps1:.2f}, {eps2:.2f} eV; U={U:.2f} eV")
print(f"Donor depth: {donor_depth:.2f} eV; temperature: {T_cold:.0f} K")
print(f"Donors, defects: {ND:.1e}, {NV:.1e} cm-3")
print(f"Conduction density of states, 300 K: {Nc300:.1e} cm-3")
print(f"Cross-sections s2, s1, sD: {s2:.0e}, {s1:.0e}, {sD:.0e} cm2")
print(f"Capture c1, c0, cD: {c1:.0e}, {c0:.0e}, {cD:.0e} cm3/s")
print(f"Microwave: {frequency/1e9:.1f} GHz; g={g:.2f}; B={B*1e3:.1f} mT")
print(f"Microwave quantum: {planck*frequency*1e6:.1f} microeV")
print("EPR strength N=0,1,2:", *[f"{x:.3e}" for x in strength])
print(f"Spin polarization: {polarization:.5f}")
print(f"Singlet-triplet gap: {gap:.2f} eV; g difference: {dg:.2f}")
print(f"Triplet mixing amplitude: {mixing:.2e}")
print(f"Thermal triplet / singlet: {triplet_population:.2e}")
print(f"Largest equilibrium f1, 30 K: {max30:.2e}")
print(f"Largest equilibrium f1, 300 K: {max300:.4f}")
print(f"Dark Fermi level: {mu_dark:.4f} eV; dark f1: {dark[2]:.2e}")
print(f"Relaxation, phonon: {relaxation:.2f}, {phonon:.2f} eV")
print(f"Huang-Rhys factor: {huang_rhys:.2f}")
print(f"Vertical ionization: {vertical:.2f} eV; photon: {photon:.2f} eV")
print(f"Zero-phonon weight: {weights[0]:.5f}")
print(f"Lattice weight below photon energy: {accessible:.5f}")
print(f"Main flux: {flux_main:.1e} photons/(cm2 s)")
print(f"Light power: {flux_main*photon*const.e*1e3:.3f} mW/cm2")
print(f"Free electrons dark, light: {dark[0]:.3e}, {n_light:.3e} cm-3")
print(f"Ratio c1*n/(s2*flux): {c1*n_light/(s2*flux_main):.4f}")
print(f"Ratio s1*flux/(c0*n): {s1*flux_main/(c0*n_light):.4f}")
print("Light fractions N=2,1,0:", *[f"{x:.4f}" for x in light[1:4]])
print(f"Unpaired defect density in light: {NV*light[2]:.3e} cm-3")
print(f"Sample volume: {volume:.2e} cm3")
print(f"Unpaired defects in sample: {NV*light[2]*volume:.3e}")
print(f"Excess lower-level spins: {NV*light[2]*volume*polarization:.3e}")
print(f"Neutral donors dark, light: {dark[4]:.3e}, {light[4]:.3e} cm-3")
print(f"Gain in neutral donors: {donor_gain:.3e} cm-3")
print(f"Best flux at this n: {best_flux:.3e} photons/(cm2 s)")
print(f"Largest f1 at fixed n: {best_f1:.4f}")
for q, result in zip(fluxes, flux_results):
    print(f"Flux {q:.0e} /(cm2 s): N=2,1,0 fractions",
          *[f"{x:.4f}" for x in result[1:4]])
for T, result in zip(temperatures, temperature_results):
    print(f"At {T:.0f} K, main flux: n={result[0]:.2e} cm-3, f1={result[2]:.2e}")
print(f"Light off: capture rates c0*n, c1*n = {a:.4f}, {b:.5f} 1/s")
print(f"Light off: f1 start {f1_off[0]:.4f}, peak {f1_off[peak]:.4f}")
print(f"Peak time: {times[peak]:.1f} s; half-peak time: {times[half]:.1f} s")
print(f"Fixed-n f1 at these times: {fixed_n_decay(times[peak]):.4f},",
      f"{fixed_n_decay(times[half]):.4f}")
print(f"Full f1 at half-peak time: {f1_off[half]:.4f}")
for mass in (0.3, 0.4):
    radius, reach, share = close_donor_share(mass)
    print(f"Tunnelling, mass {mass:.1f} me: radius {radius:.2f} nm,",
          f"reach {reach:.1f} nm, share {share:.3f}")
print(f"Degeneracy measure n/Nc: {n_light/rates(T_cold, 0)[0]:.2e}")
print(f"Optical loss through 0.01 cm: {1-np.exp(-s2*NV*0.01):.2e}")
print("done: every assertion held")
```

Printed output:

```
Levels (0/-), (-/2-): -0.45, -0.65 eV; U=-0.20 eV
Donor depth: 0.06 eV; temperature: 30 K
Donors, defects: 1.0e+16, 2.0e+15 cm-3
Conduction density of states, 300 K: 1.7e+19 cm-3
Cross-sections s2, s1, sD: 1e-17, 1e-17, 1e-18 cm2
Capture c1, c0, cD: 1e-10, 1e-08, 1e-06 cm3/s
Microwave: 9.5 GHz; g=2.00; B=339.4 mT
Microwave quantum: 39.3 microeV
EPR strength N=0,1,2: 0.000e+00 1.900e-03 0.000e+00
Spin polarization: 0.00760
Singlet-triplet gap: 0.10 eV; g difference: 0.01
Triplet mixing amplitude: 9.82e-07
Thermal triplet / singlet: 4.76e-17
Largest equilibrium f1, 30 K: 1.59e-17
Largest equilibrium f1, 300 K: 0.0205
Dark Fermi level: -0.0607 eV; dark f1: 2.04e-99
Relaxation, phonon: 0.20, 0.04 eV
Huang-Rhys factor: 5.00
Vertical ionization: 0.85 eV; photon: 1.20 eV
Zero-phonon weight: 0.00674
Lattice weight below photon energy: 0.99930
Main flux: 1.0e+16 photons/(cm2 s)
Light power: 1.923 mW/cm2
Free electrons dark, light: 3.357e+07, 9.129e+07 cm-3
Ratio c1*n/(s2*flux): 0.0913
Ratio s1*flux/(c0*n): 0.1095
Light fractions N=2,1,0: 0.0760 0.8328 0.0912
Unpaired defect density in light: 1.666e+15 cm-3
Sample volume: 1.60e-03 cm3
Unpaired defects in sample: 2.665e+12
Excess lower-level spins: 2.025e+10
Neutral donors dark, light: 6.000e+15, 8.030e+15 cm-3
Gain in neutral donors: 2.030e+15 cm-3
Best flux at this n: 9.129e+15 photons/(cm2 s)
Largest f1 at fixed n: 0.8333
Flux 1e+14 /(cm2 s): N=2,1,0 fractions 0.7990 0.2005 0.0005
Flux 1e+15 /(cm2 s): N=2,1,0 fractions 0.3707 0.6190 0.0103
Flux 1e+16 /(cm2 s): N=2,1,0 fractions 0.0760 0.8328 0.0912
Flux 1e+17 /(cm2 s): N=2,1,0 fractions 0.0095 0.6057 0.3848
Flux 1e+18 /(cm2 s): N=2,1,0 fractions 0.0011 0.2804 0.7185
At 30 K, main flux: n=9.13e+07 cm-3, f1=8.33e-01
At 40 K, main flux: n=1.79e+10 cm-3, f1=5.29e-02
At 60 K, main flux: n=1.04e+13 cm-3, f1=9.65e-05
At 300 K, main flux: n=5.93e+15 cm-3, f1=2.38e-07
Light off: capture rates c0*n, c1*n = 0.9129, 0.00913 1/s
Light off: f1 start 0.8328, peak 0.8946
Peak time: 2.8 s; half-peak time: 119.7 s
Fixed-n f1 at these times: 0.8944, 0.3101
Full f1 at half-peak time: 0.4472
Tunnelling, mass 0.3 me: radius 1.45 nm, reach 21.8 nm, share 0.293
Tunnelling, mass 0.4 me: radius 1.26 nm, reach 18.9 nm, share 0.202
Degeneracy measure n/Nc: 1.70e-10
Optical loss through 0.01 cm: 2.00e-04
done: every assertion held
```
